# Why a Permeable Cap Raises A but Not B in Silicon Oxidation: a program that tests the result

```python
"""
Result under test: an inert permeable cap of fixed thickness L on a growing
silicon oxide changes the linear-parabolic law  x^2 + A x = B t + const  to
    A_capped = A + 2 L D C / (Dc Cc),    B_capped = B,
    A = 2 D (1/k + 1/h),                 B = 2 D C / N.
x: oxide thickness; D, C: oxidant diffusivity and solubility in the oxide;
Dc, Cc: the same in the cap; k: interface rate constant; h: gas transfer
coefficient on the oxide concentration scale; N: oxidant molecules built into
unit volume of oxide. Concentrations are divided by C inside the functions.
The example uses nm and hours; the moving-boundary test is dimensionless.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- example parameters: rough typical values, dry oxygen ----------
temperature = 1273.0            # K
pressure = 760.0                # Torr
D_cm, Dc_cm = 7e-9, 1e-8        # cm2/s
C_ox, C_cap = 5e16, 7e16        # cm^-3 at the stated pressure
N_ox = 2.2e22                   # cm^-3
k_cm, h_cm = 9e-4, 100.0        # cm/s
L_cap, x_start = 100.0, 25.0    # nm
D, Dc = D_cm * 1e14 * 3600, Dc_cm * 1e14 * 3600    # nm2/h
k, h = k_cm * 1e7 * 3600, h_cm * 1e7 * 3600        # nm/h

# ---------- derived formulas ----------
r = D * C_ox / (Dc * C_cap)     # permeability of oxide over that of cap
A_bare = 2 * D * (1 / k + 1 / h)
A_capped = A_bare + 2 * r * L_cap
B = 2 * D * C_ox / N_ox


def closed_form(t, A, B_value, x0):
    """Positive root of x^2 + A x = B t + x0^2 + A x0."""
    return (-A + np.sqrt(A**2 + 4 * (B_value * t + x0**2 + A * x0))) / 2


# ---------- independent road 1: local laws solved as a linear system ----------
def local_laws(x, L, Dcap=Dc, Ccap=C_cap, drive=1.0, k_rate=k):
    """Return growth rate (nm/h) and oxidant at the outer oxide surface / C."""
    m = C_ox / Ccap
    # unknowns: flux, cap top, cap bottom, oxide outer side, oxide inner side
    matrix = np.array([[1 / h, m, 0, 0, 0],
                       [L / Dcap, -1, 1, 0, 0],
                       [0, 0, -m, 1, 0],
                       [x / D, 0, 0, -1, 1],
                       [1 / k_rate, 0, 0, 0, -1]])
    s = np.linalg.solve(matrix, np.array([drive, 0, 0, 0, 0]))
    return s[0] * C_ox / N_ox, s[3]


def read_A_B(cap_thickness, drive=1.0):
    """Read A and B from dt/dx; check that dt/dx is a straight line in x."""
    xs = np.linspace(0, 2000, 9)
    slowness = np.array([1 / local_laws(x, cap_thickness(x), drive=drive)[0]
                         for x in xs])
    slope, intercept = np.polyfit(xs, slowness, 1)
    assert np.allclose(slope * xs + intercept, slowness, rtol=1e-8)
    return 2 * intercept / slope, 2 / slope


def grow(t, L, x0, Dcap=Dc, Ccap=C_cap, boost=0.0, decay=7.0):
    """Integrate growth numerically; boost speeds the reaction in thin oxide."""
    def rate(_, y):
        k_here = k * (1 + boost * np.exp(-y[0] / decay))
        return [local_laws(y[0], L, Dcap, Ccap, k_rate=k_here)[0]]
    run = solve_ivp(rate, (0, t), [x0], method="DOP853", rtol=1e-10, atol=1e-9)
    assert run.success
    return run.y[0, -1]


A0_num, B0_num = read_A_B(lambda x: 0.0)
A1_num, B1_num = read_A_B(lambda x: L_cap)
assert np.allclose([A0_num, B0_num], [A_bare, B], rtol=1e-7)
assert np.allclose([A1_num, B1_num], [A_capped, B], rtol=1e-7)

# half the gas pressure with k held fixed: B halves, A stays
# (in real dry oxidation k varies with pressure, so A shifts too)
A_half, B_half = read_A_B(lambda x: L_cap, drive=0.5)
assert np.allclose([A_half, B_half], [A_capped, B / 2], rtol=1e-7)

# a cap that thickens with the oxide does change B
s_grow = 0.2
A_thick, B_thick = read_A_B(lambda x: L_cap + s_grow * x)
assert np.allclose([A_thick, B_thick],
                   [A_capped / (1 + s_grow * r), B / (1 + s_grow * r)],
                   rtol=1e-7)

# oxidant at the outer oxide surface recovers as the oxide grows
surface_x = [25.0, 100.0, 1000.0]
surface = [local_laws(x, L_cap)[1] for x in surface_x]
for x, u in zip(surface_x, surface):
    assert np.isclose(u, (x + D / k) / (x + A_capped / 2), rtol=1e-8)
assert local_laws(1e6, L_cap)[1] > 0.999

# numerical growth against the closed form
times = [1.0, 4.0, 16.0]
bare = [grow(t, 0.0, x_start) for t in times]
capped = [grow(t, L_cap, x_start) for t in times]
for t, xb, xc in zip(times, bare, capped):
    assert np.isclose(xb, closed_form(t, A_bare, B, x_start), rtol=1e-7)
    assert np.isclose(xc, closed_form(t, A_capped, B, x_start), rtol=1e-7)
late_lag = grow(1e6, 0.0, x_start) - grow(1e6, L_cap, x_start)
assert abs(late_lag - r * L_cap) < 0.15   # remainder falls as 1/sqrt(t)

# a cap of the same oxide equals a start with that much more oxide
same_direct = grow(4.0, 0.0, L_cap) - L_cap
same_formula = closed_form(4.0, A_bare + 2 * L_cap, B, 0.0)
assert np.isclose(same_direct, same_formula, rtol=1e-7)

# cap carrying dissociated oxidant: flux follows the square root of activity
conductance = 4 * D / (2 * r * L_cap)     # same late addition to A


def dissociating_addition(x):
    resistance = x / D + 1 / k
    root = brentq(lambda q: conductance * (1 - q) - q * q / resistance,
                  0, 1, xtol=1e-15, rtol=1e-14)
    return 2 * D * resistance / root**2 - 2 * x - 2 * D / k


diss_early, diss_late = dissociating_addition(0.0), dissociating_addition(1e5)
assert np.isclose(diss_late, 2 * r * L_cap, rtol=5e-3)
assert diss_early < 0.95 * diss_late


# ---------- independent road 2: full diffusion with a moving boundary ----------
def moving_boundary(eps, L, cells):
    """Dimensionless run, eps = C/N; oxidant storage kept. Returns A, B."""
    d, kr, hr, dc, m = 1.0, 2.0, 50.0, 0.5, 0.8
    n, nc = cells, (cells if L > 0 else 0)
    faces, dz = np.arange(1, n) / n, L / cells

    def rhs(_, y):
        cap, ox, x = y[:nc], y[nc:-1], y[-1]
        g = 2 * d * n / x
        inner = 2 * g * ox[-1] / (
            g + kr + np.sqrt((g + kr)**2 + 4 * kr * eps * g * ox[-1]))
        v = kr * inner * eps
        flux = np.empty(n + 1)
        flux[1:-1] = (-d * n / x * np.diff(ox)
                      - faces * v * (ox[1:] + ox[:-1]) / 2)
        flux[-1] = kr * inner
        half_ox = x / (2 * n * d)
        dcap = np.empty(0)
        if nc:
            half_cap = m * dz / (2 * dc)
            q = np.empty(nc + 1)
            q[0] = (1 - m * cap[0]) / (1 / hr + half_cap)
            q[1:-1] = -dc * np.diff(cap) / dz
            q[-1] = (m * cap[-1] - ox[0]) / (half_cap + half_ox)
            flux[0] = q[-1]
            dcap = -np.diff(q) / dz
        else:
            flux[0] = (1 - ox[0]) / (1 / hr + half_ox)
        dox = (-np.diff(flux) * n - v * ox) / x
        return np.concatenate([dcap, dox, [v]])

    def reached(_, y):
        return y[-1] - 5.0
    reached.terminal = True
    start = np.zeros(nc + n + 1)          # no oxidant in either solid
    start[-1] = 0.2
    run = solve_ivp(rhs, (0, 1e6), start, method="BDF", events=reached,
                    rtol=1e-8, atol=1e-10)
    assert run.status == 1
    use = run.y[-1] > 0.5
    c2, c1, _ = np.polyfit(run.y[-1][use], run.t[use], 2)
    A_formula = 2 * d * (1 / kr + 1 / hr) + 2 * d * m * L / dc
    return c1 / c2, 1 / c2, A_formula, 2 * d * eps


eps_big, eps_small = 0.02, 0.002
errors = {}
for eps in (eps_big, eps_small):
    a, b, a_f, b_f = moving_boundary(eps, 0.5, 16)
    errors[eps] = max(abs(a / a_f - 1), abs(b / b_f - 1))
pde_cap = (a, b, a_f, b_f)
pde_bare = moving_boundary(eps_small, 0.0, 16)
pde_fine = moving_boundary(eps_small, 0.5, 32)
mesh_shift = max(abs(pde_fine[i] / pde_cap[i] - 1) for i in (0, 1))
# departures from the quasi-steady law are of order eps
assert errors[eps_small] < 5 * eps_small
assert errors[eps_small] < 0.25 * errors[eps_big]
assert abs(pde_bare[0] / pde_bare[2] - 1) < 5 * eps_small
assert abs(pde_cap[1] / pde_bare[1] - 1) < 5 * eps_small
pde_gain = pde_cap[0] - pde_bare[0]
gain_formula = pde_cap[2] - pde_bare[2]
assert abs(pde_gain / gain_formula - 1) < 10 * eps_small
assert mesh_shift < 2e-3

# ---------- size of neglected effects, thickness after 4 h ----------
boost = 5.0                               # rough, decays over 7 nm of oxide
fast_pad = grow(4.0, L_cap, x_start, boost=boost) - capped[1]
fast_none = grow(4.0, L_cap, 0.0, boost=boost) - grow(4.0, L_cap, 0.0)
shrink = grow(4.0, 0.95 * L_cap, x_start) - capped[1]
kB = constants.k / constants.e            # eV/K
E_B, E_linear, dT = 1.2, 2.0, 5.0         # eV, eV, K (rough energies)
inverse_shift = (1 / temperature - 1 / (temperature + dT)) / kB
B_hot = B * np.exp(E_B * inverse_shift)
A_hot = A_bare * np.exp((E_B - E_linear) * inverse_shift) + 2 * r * L_cap
hot = closed_form(4.0, A_hot, B_hot, x_start) - capped[1]
fill_time = (L_cap * 1e-7)**2 / Dc_cm

# ---------- printed numbers ----------
print(f"temperature {temperature:.0f} K, pressure {pressure:.0f} Torr")
print(f"D oxide {D_cm:.1e}, D cap {Dc_cm:.1e} cm2/s")
print(f"solubility oxide {C_ox:.1e}, cap {C_cap:.1e} cm^-3")
print(f"N {N_ox:.1e} cm^-3; k {k_cm:.1e}, h {h_cm:.0f} cm/s")
print(f"cap thickness {L_cap:.0f} nm, starting oxide {x_start:.0f} nm")
print(f"permeability ratio oxide/cap r = {r:.3f}")
print(f"equivalent oxide of reaction D/k = {D / k:.2f} nm")
print(f"equivalent oxide of gas film D/h = {D / h:.5f} nm")
print(f"equivalent oxide of cap r L = {r * L_cap:.2f} nm")
print(f"A uncapped: formula {A_bare:.2f}, local laws {A0_num:.2f} nm")
print(f"A capped: formula {A_capped:.2f}, local laws {A1_num:.2f} nm")
print(f"cap addition to A = {A_capped - A_bare:.2f} nm"
      f" = {10 * (A_capped - A_bare):.0f} angstrom")
print(f"B formula {B:.1f} nm2/h")
print(f"B local laws: uncapped {B0_num:.1f}, capped {B1_num:.1f} nm2/h")
print(f"B/A uncapped {B / A_bare:.2f}, capped {B / A_capped:.2f} nm/h")
print(f"extra time per nm of oxide {3600 * (A_capped - A_bare) / B:.2f} s/nm")
for x, u in zip(surface_x, surface):
    print(f"x = {x:.0f} nm: C_out/C* = {u:.4f},"
          f" 2x(dx/dt)/B = {2 * x * local_laws(x, L_cap)[0] / B:.4f}")
for t, xb, xc in zip(times, bare, capped):
    print(f"{t:.0f} h: uncapped {xb:.2f}, capped {xc:.2f},"
          f" lag {xb - xc:.2f} nm")
print(f"lag at 1e6 h (mathematical limit check) {late_lag:.2f} nm")
print(f"half pressure, k held fixed: A {A_half:.2f} nm, B {B_half:.1f} nm2/h")
print(f"same-oxide cap, bare start, 4 h: capped law {same_formula:.3f} nm")
print(f"  growth from {L_cap:.0f} nm oxide, gain {same_direct:.3f} nm")
print(f"thickening cap, s = {s_grow}: A {A_thick:.2f} nm,"
      f" B {B_thick:.1f} nm2/h")
print(f"dissociating cap, addition to A: x=0 {diss_early:.2f},"
      f" late {diss_late:.2f} nm")
print("full moving-boundary problem (dimensionless):")
print(f"  C*/N = {eps_small}: A uncapped {pde_bare[0]:.4f},"
      f" formula {pde_bare[2]:.4f}")
print(f"  A capped {pde_cap[0]:.4f}, formula {pde_cap[2]:.4f}")
print(f"  B uncapped {pde_bare[1]:.6f}, capped {pde_cap[1]:.6f},"
      f" formula {pde_cap[3]:.6f}")
print(f"  largest relative error, C*/N = {eps_big}: {errors[eps_big]:.2e}")
print(f"  largest relative error, C*/N = {eps_small}:"
      f" {errors[eps_small]:.2e}")
print(f"  relative shift on doubling the mesh {mesh_shift:.1e}")
print("neglected effects, change of capped thickness at 4 h:")
print(f"  fast thin-oxide reaction (extra factor {boost:.0f}, 7 nm decay):")
print(f"    from {x_start:.0f} nm oxide {fast_pad:+.2f} nm,"
      f" from bare silicon {fast_none:+.2f} nm")
print(f"  cap 5 % thinner {shrink:+.2f} nm")
print(f"  {dT:.0f} K hotter (E_B {E_B}, E_B/A {E_linear} eV) {hot:+.2f} nm")
print(f"example C*/N {C_ox / N_ox:.2e}; cap filling time {fill_time:.3f} s")
print("no test failed")
```

Running it gives:

```
temperature 1273 K, pressure 760 Torr
D oxide 7.0e-09, D cap 1.0e-08 cm2/s
solubility oxide 5.0e+16, cap 7.0e+16 cm^-3
N 2.2e+22 cm^-3; k 9.0e-04, h 100 cm/s
cap thickness 100 nm, starting oxide 25 nm
permeability ratio oxide/cap r = 0.500
equivalent oxide of reaction D/k = 77.78 nm
equivalent oxide of gas film D/h = 0.00070 nm
equivalent oxide of cap r L = 50.00 nm
A uncapped: formula 155.56, local laws 155.56 nm
A capped: formula 255.56, local laws 255.56 nm
cap addition to A = 100.00 nm = 1000 angstrom
B formula 11454.5 nm2/h
B local laws: uncapped 11454.5, capped 11454.5 nm2/h
B/A uncapped 73.64, capped 44.82 nm/h
extra time per nm of oxide 31.43 s/nm
x = 25 nm: C_out/C* = 0.6727, 2x(dx/dt)/B = 0.1636
x = 100 nm: C_out/C* = 0.7805, 2x(dx/dt)/B = 0.4390
x = 1000 nm: C_out/C* = 0.9557, 2x(dx/dt)/B = 0.8867
1 h: uncapped 70.61, capped 58.76, lag 11.85 nm
4 h: uncapped 159.67, capped 135.20, lag 24.47 nm
16 h: uncapped 362.49, capped 326.77, lag 35.72 nm
lag at 1e6 h (mathematical limit check) 49.94 nm
half pressure, k held fixed: A 255.56 nm, B 5727.3 nm2/h
same-oxide cap, bare start, 4 h: capped law 100.472 nm
  growth from 100 nm oxide, gain 100.472 nm
thickening cap, s = 0.2: A 232.32 nm, B 10413.2 nm2/h
dissociating cap, addition to A: x=0 89.81, late 99.99 nm
full moving-boundary problem (dimensionless):
  C*/N = 0.002: A uncapped 1.0399, formula 1.0400
  A capped 2.6399, formula 2.6400
  B uncapped 0.003997, capped 0.003997, formula 0.004000
  largest relative error, C*/N = 0.02: 6.67e-03
  largest relative error, C*/N = 0.002: 6.73e-04
  relative shift on doubling the mesh 4.4e-07
neglected effects, change of capped thickness at 4 h:
  fast thin-oxide reaction (extra factor 5, 7 nm decay):
    from 25 nm oxide +0.27 nm, from bare silicon +3.88 nm
  cap 5 % thinner +1.06 nm
  5 K hotter (E_B 1.2, E_B/A 2.0 eV) +4.72 nm
example C*/N 2.27e-06; cap filling time 0.010 s
no test failed
```
